# Thermal healing length of a thin GaN film on an isothermal substrate: verification in Python

```python
"""Lateral thermal healing length of a thin GaN film on an isothermal substrate.

Result under test: L = sqrt(k t R), valid for B = t/(k R) << 1, where
  k = film conductivity, t = film thickness, R = interface area resistance.
Beyond the thin-film limit the decay length is t/mu with mu tan(mu) = B,
approximately sqrt(k t (R + t/(3k))), and 2t/pi when R vanishes.
The reference is a 2D finite-volume heat solution. SI units inside.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

um = 1e-6
thickness = 1.0 * um
k_film = 150.0
R_int = 20e-9
power = 5000.0            # W per metre of finger = 5 W/mm
width = 0.5 * um
k_sub = 1200.0            # rough, CVD diamond
t_sub = 100 * um


def fin_length(R, k=k_film):
    return np.sqrt(k * thickness * R)


def corrected_length(R):
    return np.sqrt(k_film * thickness * (R + thickness / (3 * k_film)))


def mode_length(R):
    B = thickness / (k_film * R)
    mu = brentq(lambda m: m * np.sin(m) - B * np.cos(m), 0, np.pi / 2,
                xtol=1e-14)
    return thickness / mu


def fin_profile(x, R):
    L = fin_length(R)
    a = width / (2 * L)
    inside = 1 - np.exp(-a) * np.cosh(np.minimum(x, width) / L)
    outside = np.sinh(a) * np.exp(-x / L)
    return power * R / width * np.where(x < width / 2, inside, outside)


def fin_fraction(X, R):
    L = fin_length(R)
    a = width / (2 * L)
    return 1 - np.sinh(a) / a * np.exp(-X / L)


def neumann_matrix(n):
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    off = -np.ones(n - 1)
    return diags([off, main, off], [-1, 0, 1])


def solve_film(R, h):
    """2D half-film, square cells of side h, heated stripe on the top."""
    scale = mode_length(R)          # only sets domain size and fit window
    nx = int(np.ceil(16 * scale / h))
    nz = int(round(thickness / h))
    to_substrate = np.zeros(nz)
    to_substrate[-1] = h / (R + h / (2 * k_film))
    matrix = (k_film * kron(neumann_matrix(nx), identity(nz))
              + kron(identity(nx),
                     k_film * neumann_matrix(nz) + diags([to_substrate], [0])))
    x = (np.arange(nx) + 0.5) * h
    source = np.zeros((nx, nz))
    source[x < width / 2, 0] = power / width * h
    T = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, nz)
    mean = T.mean(axis=1)
    i, j = int(5 * scale / h), int(8 * scale / h)
    length = (x[j] - x[i]) / np.log(mean[i] / mean[j])
    top_peak = T[0, 0] + power / width * h / (2 * k_film)
    heat = np.concatenate([[0], np.cumsum(T[:, -1] * to_substrate[-1])])
    edges = np.arange(nx + 1) * h
    L = fin_length(R)
    fraction = np.interp(L, edges, heat) / heat[-1]
    return x, mean, length, top_peak, fraction


def responses(kappa, substrate):
    """Top and thickness-mean rise per unit top flux cos(kappa x)."""
    Z = R_int + (np.tanh(kappa * t_sub) / (k_sub * kappa) if substrate else 0)
    s = kappa * thickness
    y = k_film * kappa
    top = (Z + np.tanh(s) / y) / (1 + Z * y * np.tanh(s))
    grow = 2 * np.sinh(s / 2) ** 2 + Z * y * np.sinh(s)
    mean = grow / (1 + grow) / (k_film * thickness * kappa ** 2)
    return top, mean


def fourier_rise(x, substrate):
    """Top and mean temperature rise at x for the heated stripe."""
    total = np.zeros(2)
    for lo, hi, n in ((1e-6, 1.0, 20001), (1.0, 600.0, 240001)):
        kappa = np.linspace(lo, hi, n) / um
        shape = np.sinc(kappa * width / (2 * np.pi)) * np.cos(kappa * x)
        for m, response in enumerate(responses(kappa, substrate)):
            total[m] += power / np.pi * simpson(shape * response, x=kappa)
    return total


def layered_response(kappa):
    """Same responses with substrate, from a numerical solution in depth."""
    nf, ns = 400, 4000
    d = np.r_[np.full(nf, thickness / nf), np.full(ns, t_sub / ns)]
    k = np.r_[np.full(nf, k_film), np.full(ns, k_sub)]
    resist = d[:-1] / (2 * k[:-1]) + d[1:] / (2 * k[1:])
    resist[nf - 1] += R_int
    g = 1 / resist
    main = k * kappa ** 2 * d
    main[:-1] += g
    main[1:] += g
    main[-1] += 2 * k[-1] / d[-1]
    band = np.zeros((3, nf + ns))
    band[0, 1:], band[1], band[2, :-1] = -g, main, -g
    rhs = np.zeros(nf + ns)
    rhs[0] = 1.0
    T = solve_banded((1, 1), band, rhs)
    return T[0] + d[0] / (2 * k_film), T[:nf].mean()


# Thin-film regime: the fin results must hold up to errors of order B.
R_thin = 10 * R_int
B_thin = thickness / (k_film * R_thin)
x, mean, len_thin, _, frac_thin = solve_film(R_thin, 0.05 * um)
profile_error = np.max(np.abs(mean - fin_profile(x, R_thin))) / mean.max()
assert abs(len_thin / fin_length(R_thin) - 1) < 0.01
assert profile_error < 0.02
assert abs(frac_thin - fin_fraction(fin_length(R_thin), R_thin)) < 0.01

# Example: B is not very small, so the corrected and exact lengths are needed.
_, _, len_coarse, peak_coarse, _ = solve_film(R_int, 0.05 * um)
_, mean_ex, len_fine, peak_fine, frac_ex = solve_film(R_int, 0.025 * um)
assert abs(len_fine / mode_length(R_int) - 1) < 1e-3
assert abs(corrected_length(R_int) / len_fine - 1) < 3e-3
assert abs(len_fine / len_coarse - 1) < 2e-3

# Vanishing interface resistance: the length stays finite.
len_zero = solve_film(1e-13, 0.025 * um)[2]
assert abs(len_zero / (2 * thickness / np.pi) - 1) < 3e-3

# Fourier solution against the 2D mesh and against the layered solution.
top_iso, mean_iso = fourier_rise(0.0, False)
assert abs(top_iso / peak_fine - 1) < 5e-3
assert abs(mean_iso / mean_ex[0] - 1) < 5e-3
for kap in (0.01 / um, 0.3 / um, 2.0 / um):
    assert np.allclose(layered_response(kap), responses(kap, True), rtol=2e-3)

top_sub, mean_sub = fourier_rise(0.0, True)
far = 10 * um
far_iso = fourier_rise(far, False)[1]
far_sub = fourier_rise(far, True)[1]

L = fin_length(R_int)
B = thickness / (k_film * R_int)
base_hot = constants.zero_Celsius + 85
T_hot = base_hot + mean_sub
k_hot = k_film * (T_hot / 300) ** -1.4       # rough power law for GaN
heat_capacity, sound_speed = 2.6e6, 5000.0   # rough GaN values
grey_path = 3 * k_film / (heat_capacity * sound_speed)

print(f"film thickness t = {thickness/um:.2f} um")
print(f"film conductivity k (300 K) = {k_film:.0f} W/(m K)")
print(f"interface resistance R = {R_int*1e9:.0f} m2K/GW")
print(f"finger power P' = {power/1000:.1f} W/mm")
print(f"heated width w = {width/um:.2f} um")
print(f"film vertical resistance t/k = {thickness/k_film*1e9:.2f} m2K/GW")
print(f"ratio B = t/(kR) = {B:.3f}")
print(f"healing length sqrt(k t R) = {L/um:.3f} um = {L*1e9:.0f} nm")
print(f"corrected length = {corrected_length(R_int)/um:.3f} um")
print(f"exact mode length t/mu = {mode_length(R_int)/um:.3f} um")
print(f"root mu = {thickness/mode_length(R_int):.4f}")
print(f"2D mesh length, 50 nm cells = {len_coarse/um:.4f} um")
print(f"2D mesh length, 25 nm cells = {len_fine/um:.4f} um")
print(f"mesh shift of length = {(len_fine-len_coarse)*1e9:.2f} nm")
print(f"exact length above simple one = {100*(mode_length(R_int)/L-1):.1f} %")
for R in (10e-9, 20e-9, 40e-9):
    print(f"R = {R*1e9:.0f} m2K/GW: B = {thickness/(k_film*R):.3f}, "
          f"simple {fin_length(R)/um:.3f}, corrected "
          f"{corrected_length(R)/um:.3f}, exact {mode_length(R)/um:.3f} um")
print(f"R near 0: mesh length = {len_zero/um:.4f} um")
print(f"R near 0: 2t/pi = {2*thickness/np.pi/um:.4f} um")
print(f"thin test case: R = {R_thin*1e9:.0f} m2K/GW, B = {B_thin:.4f}")
print(f"thin case: simple length = {fin_length(R_thin)/um:.3f} um")
print(f"thin case: mesh length = {len_thin/um:.3f} um")
print(f"thin case: largest profile error = {100*profile_error:.2f} % of peak")
print(f"a = w/(2L) = {width/(2*L):.4f}")
print(f"stripe flux q = {power/width:.2e} W/m2")
print(f"fin peak, stripe = {fin_profile(np.array(0.0), R_int):.1f} K")
print(f"fin peak, narrow source P'R/(2L) = {power*R_int/(2*L):.1f} K")
print(f"heat within L, fin = {100*fin_fraction(L, R_int):.1f} %")
print(f"heat within L, 2D mesh = {100*frac_ex:.1f} %")
print(f"2D thickness-mean peak = {mean_iso:.1f} K")
print(f"2D top-surface peak = {top_iso:.1f} K")
print(f"mesh top peak, 50 and 25 nm = {peak_coarse:.2f}, {peak_fine:.2f} K")
print(f"diamond: k = {k_sub:.0f} W/(m K), thickness = {t_sub/um:.0f} um")
print(f"with diamond: mean peak = {mean_sub:.1f} K")
print(f"with diamond: top-surface peak = {top_sub:.1f} K")
print(f"mean rise at {far/um:.0f} um, isothermal = {far_iso:.3f} K")
print(f"mean rise at {far/um:.0f} um, with diamond = {far_sub:.2f} K")
print(f"hot film (85 C base + mean peak): T = {T_hot:.0f} K")
print(f"hot film: k = {k_hot:.0f} W/(m K)")
print(f"hot film: simple length = {fin_length(R_int, k_hot)/um:.3f} um")
print(f"k lowered 20 %: length = {fin_length(R_int, 0.8*k_film)/um:.3f} um")
print(f"rough GaN heat capacity = {heat_capacity/1e6:.1f} MJ/(m3 K)")
print(f"rough GaN sound speed = {sound_speed/1000:.1f} km/s")
print(f"grey phonon mean free path = {grey_path*1e9:.0f} nm")
print("tests ok")
```

Printed output:

```
film thickness t = 1.00 um
film conductivity k (300 K) = 150 W/(m K)
interface resistance R = 20 m2K/GW
finger power P' = 5.0 W/mm
heated width w = 0.50 um
film vertical resistance t/k = 6.67 m2K/GW
ratio B = t/(kR) = 0.333
healing length sqrt(k t R) = 1.732 um = 1732 nm
corrected length = 1.826 um
exact mode length t/mu = 1.828 um
root mu = 0.5472
2D mesh length, 50 nm cells = 1.8278 um
2D mesh length, 25 nm cells = 1.8277 um
mesh shift of length = -0.12 nm
exact length above simple one = 5.5 %
R = 10 m2K/GW: B = 0.667, simple 1.225, corrected 1.354, exact 1.359 um
R = 20 m2K/GW: B = 0.333, simple 1.732, corrected 1.826, exact 1.828 um
R = 40 m2K/GW: B = 0.167, simple 2.449, corrected 2.517, exact 2.517 um
R near 0: mesh length = 0.6367 um
R near 0: 2t/pi = 0.6366 um
thin test case: R = 200 m2K/GW, B = 0.0333
thin case: simple length = 5.477 um
thin case: mesh length = 5.508 um
thin case: largest profile error = 1.10 % of peak
a = w/(2L) = 0.1443
stripe flux q = 1.00e+10 W/m2
fin peak, stripe = 26.9 K
fin peak, narrow source P'R/(2L) = 28.9 K
heat within L, fin = 63.1 %
heat within L, 2D mesh = 59.2 %
2D thickness-mean peak = 29.7 K
2D top-surface peak = 46.0 K
mesh top peak, 50 and 25 nm = 46.02, 45.99 K
diamond: k = 1200 W/(m K), thickness = 100 um
with diamond: mean peak = 35.3 K
with diamond: top-surface peak = 51.6 K
mean rise at 10 um, isothermal = 0.135 K
mean rise at 10 um, with diamond = 3.63 K
hot film (85 C base + mean peak): T = 393 K
hot film: k = 103 W/(m K)
hot film: simple length = 1.433 um
k lowered 20 %: length = 1.549 um
rough GaN heat capacity = 2.6 MJ/(m3 K)
rough GaN sound speed = 5.0 km/s
grey phonon mean free path = 35 nm
tests ok
```
